**Front speed in ramified electrodeposition**

The program tests the steady front speed v = μ_a E₀/(1 − r), where μ_a is the anion mobility, E₀ the field in the uniform bulk and r the fraction of salt left between the branches. It solves the time-dependent ion and Poisson equations in one dimension with a moving, cation-absorbing front whose speed depends on the field at the deposit. It asserts that different growth responses, cation mobilities and Debye lengths lead to the same speed, and that leaving salt behind gives the corrected speed. In units of μ_a E₀, the output shows 1.00000 for the five runs with r = 0 and 1.25000 for r = 0.2. Further assertions cover the space-charge law, the depletion length, the metal content, the early depletion of a static cathode, and the gap or salt pile-up at an imposed wrong speed. For round parameters in the rough regime of dilute silver nitrate, the output gives a front speed of 11.25 μm/s at a bulk field of 1.521 V/cm. The growth response is an assumption of the simulation, which does not model the branching itself.

## Program and output

```python
# RESULT UNDER TEST: a steady electrodeposition front that leaves no anions behind
# advances at v = mu_a*E0, the anion drift speed in the bulk field E0.
# If a mean salt fraction r stays between the branches, v = mu_a*E0/(1-r).
#
# Reduced units of the simulation: bulk concentration = 1, bulk field = 1,
# anion mobility = anion diffusion coefficient = 1, so the anion drift speed is 1.
#   d     cation/anion mobility ratio
#   eps2  permittivity*kT/(e^2*C0*length^2), the strength of Poisson's equation
#   c, p  anion and cation concentrations in cells; E field size at cell faces
# The field points to the deposit (x = 0); x is measured from the moving front.
# The front speed is a chosen function of the field at the deposit.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.sparse import csr_matrix
from scipy.special import erfc

N, LENGTH, STRETCH = 200, 25.0, 6.0
faces = LENGTH * np.sinh(STRETCH * np.linspace(0, 1, N + 1)) / np.sinh(STRETCH)
cells = 0.5 * (faces[1:] + faces[:-1])
width = np.diff(faces)
gap = np.append(np.diff(cells), faces[-1] - cells[-1])


def bernoulli(z):
    z = np.clip(z, -500.0, 500.0)
    small = np.abs(z) < 1e-6
    safe = np.where(small, 1.0, z)
    return np.where(small, 1.0 - z / 2, safe / np.expm1(safe))


def jacobian_pattern():
    s = np.zeros((2 * N + 1, 2 * N + 1), dtype=int)
    for i in range(N):
        s[i, max(0, i - 1):min(N, i + 2)] = 1
        s[i, N + i:N + i + 2] = 1
    for j in range(N + 1):
        s[N + j, max(0, j - 1):min(N, j + 1)] = 1
        s[N + j, N + max(0, j - 1):N + min(N + 1, j + 2)] = 1
    s[:, N] = 1          # the field at the deposit sets the speed everywhere
    return csr_matrix(s)


PATTERN = jacobian_pattern()


def simulate(speed_law, times, d=0.84, eps2=1e-3, left_behind=0.0):
    """Ion transport and Poisson equations in the frame of the front."""
    current = 1.0 + d

    def rates(t, y):
        c, E = y[:N], y[N:]
        v = speed_law(E[0])
        p = c - eps2 * np.diff(E) / width
        c_next, p_next = np.append(c[1:], 1.0), np.append(p[1:], 1.0)
        a = (E[1:] - v) * gap
        anion = (bernoulli(-a) * c - bernoulli(a) * c_next) / gap
        b = (d * E[1:] + v) * gap / d
        cation = d * (bernoulli(-b) * p_next - bernoulli(b) * p) / gap
        anion = np.concatenate(([-v * left_behind], anion))
        cation = np.concatenate(([(d * E[0] + v) * p[0]], cation))
        return np.concatenate((-np.diff(anion) / width,
                               (current - cation - anion) / eps2))

    sol = solve_ivp(rates, (0.0, times[-1]), np.ones(2 * N + 1), method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-8, jac_sparsity=PATTERN)
    assert sol.success, sol.message
    return sol.y[:N].T, sol.y[N:].T


print("Reduced units: anion drift speed in the bulk = 1")
d0, e0 = 0.84, 1e-3
D_red = 2 * d0 / (1 + d0)

# 1. The speed is free; growth responses and material parameters differ.
cases = [
    ("v=0.01*Es", lambda E: 0.01 * E, d0, e0, 0.0),
    ("v=0.05*Es", lambda E: 0.05 * E, d0, e0, 0.0),
    ("v=Es^2/900", lambda E: E * E / 900, d0, e0, 0.0),
    ("v=0.05*Es, fast cation", lambda E: 0.05 * E, 3.0, e0, 0.0),
    ("v=0.05*Es, longer Debye", lambda E: 0.05 * E, d0, 4e-3, 0.0),
    ("v=0.625*Es, salt left", lambda E: 0.625 * E, d0, e0, 0.2),
]
main_run = None
for name, law, d, eps2, r in cases:
    c_t, E_t = simulate(law, [100.0], d, eps2, r)
    c, E = c_t[-1], E_t[-1]
    v = law(E[0])
    print(f"{name}: d={d:.2f} eps2={eps2:.3f} r={r:.1f} "
          f"start v={law(1.0):.4f} end Es={E[0]:.2f} v={v:.5f}")
    assert abs(v - 1 / (1 - r)) < 1e-3
    if main_run is None:
        main_run = (c, E, v)

# 2. Structure ahead of the steady front with the widest space charge.
c, E, v = main_run
half = E[0] / 2
x_half = np.interp(-half, -E, faces)
x_law = e0 * (d0 / 2 * (E[0]**2 - half**2) + v * (E[0] - half)) / (1 + d0)
print(f"Distance to half of Es: simulated {x_half:.3f}, space-charge law {x_law:.3f}")
assert abs(x_half / x_law - 1) < 0.03      # cation diffusion and mesh
c4, c6 = np.interp([4.0, 6.0], cells, c)
decay = 2.0 / np.log((1 - c4) / (1 - c6))
print(f"Decay length of depletion: simulated {decay:.4f}, D/v {D_red / v:.4f}")
assert abs(decay * v / D_red - 1) < 0.02   # mesh and linear interpolation
p_wall = c[0] - e0 * (E[1] - E[0]) / width[0]
metal = (d0 * E[0] + v) * p_wall / v
print(f"Metal per swept volume / C0: simulated {metal:.4f}, 1/t_a {1 + d0:.4f}")
assert abs(metal / (1 + d0) - 1) < 2e-3

# 3. A front held too slow: the anion-free gap widens and the field rises.
slow = 0.7
c_t, E_t = simulate(lambda E: slow, [20.0, 35.0])
edge = [np.interp(0.5, q, cells) for q in c_t]
widening = (edge[1] - edge[0]) / 15.0
print(f"Front held at v={slow}: gap widens at {widening:.4f}, expected {1 - slow:.4f}")
print(f"  field at deposit: {E_t[0][0]:.1f} at t=20, {E_t[1][0]:.1f} at t=35")
assert abs(widening - (1 - slow)) < 0.015  # mesh is coarse far from the front
assert E_t[1][0] > 1.2 * E_t[0][0]

# 4. A front held too fast: salt piles up against it and the field falls.
fast = 1.3
c_t, E_t = simulate(lambda E: fast, [12.0, 18.0])
near = [np.interp(0.3, cells, q) for q in c_t]
pile = (near[1] - near[0]) / 6.0
pile_law = (fast - 1) * fast / D_red * np.exp(-fast * 0.3 / D_red)
print(f"Front held at v={fast}: salt at x=0.3 grows at {pile:.4f}, law {pile_law:.4f}")
E_near = [np.interp(0.3, faces, q) for q in E_t]
print(f"  field at x=0.3: {E_near[0]:.3f} at t=12, {E_near[1]:.3f} at t=18")
assert abs(pile / pile_law - 1) < 0.02
assert E_near[1] < E_near[0] < 1.0

# 5. A static cathode: diffusion solution, then field rise after the Sand time.
sand = np.pi * D_red / 4
t1 = sand / 4
c_t, E_t = simulate(lambda E: 0.0, [t1, 1.3 * sand], eps2=1e-4)
x = 0.2
c_law = 1 - (2 * np.sqrt(t1 / (np.pi * D_red)) * np.exp(-x * x / (4 * D_red * t1))
             - x / D_red * erfc(x / (2 * np.sqrt(D_red * t1))))
c_sim = np.interp(x, cells, c_t[0])
print(f"Static cathode, x=0.2, quarter Sand time: c={c_sim:.4f}, diffusion law {c_law:.4f}")
print(f"  field at deposit: {E_t[0][0]:.2f} then, {E_t[1][0]:.1f} at 1.3 Sand times")
assert abs(c_sim - c_law) < 0.01
assert E_t[1][0] > 5 * E_t[0][0]

# 6. Worked example, computed in SI; rough regime of dilute silver nitrate.
F = sc.e * sc.N_A
T, C0, J = 298.0, 10.0, 20.0               # K, mol/m^3, A/m^2
D_c, D_a = 1.6e-9, 1.9e-9                  # m^2/s
cell_gap, viscosity, eps = 50e-6, 0.9e-3, 78 * sc.epsilon_0
metal_density = 97e3                       # mol/m^3, solid silver, rough
kT = sc.k * T
mu_c, mu_a = sc.e * D_c / kT, sc.e * D_a / kT
t_a = mu_a / (mu_a + mu_c)
E0 = J / (F * C0 * (mu_a + mu_c))
v = mu_a * E0
D = 2 * D_a * D_c / (D_a + D_c)
print("Example: dilute silver salt in a thin cell, rough round inputs")
print(f"T={T:.0f} K, C0={C0 / 1e3:.3f} mol/L, J={J / 10:.1f} mA/cm2, gap={cell_gap * 1e6:.0f} um")
print(f"D_c={D_c * 1e4:.2e} cm2/s, D_a={D_a * 1e4:.2e} cm2/s, salt D={D * 1e4:.3e} cm2/s")
print(f"mu_c={mu_c * 1e4:.3e} cm2/Vs, mu_a={mu_a * 1e4:.3e} cm2/Vs, t_a={t_a:.4f}")
print(f"Bulk field E0 = {E0 / 100:.3f} V/cm")
print(f"Front speed v = {v * 1e6:.2f} um/s = {v * 3.6e6:.1f} mm/h")
print(f"Diffusion length D/v = {D / v * 1e6:.0f} um")
print(f"Sand time = {np.pi * D / (4 * v * v):.1f} s")
print(f"Metal per swept volume = {C0 / t_a / 1e3:.4f} mol/L")
print(f"Solid silver (rough) = {metal_density / 1e3:.0f} mol/L")
print(f"Filled volume fraction = {C0 / t_a / metal_density:.2e}")
print(f"Compact-film speed = {J / (F * metal_density) * 1e9:.2f} nm/s")
print(f"Speed if 10 % of the salt is left behind = {v / 0.9 * 1e6:.2f} um/s")


def layer_field(s, speed):
    """Field at distance s from the outer edge of the anion-free layer."""
    rhs = mu_c * E0**2 / 2 + speed * E0 + J * s / eps
    return (-speed + np.sqrt(speed**2 + 2 * mu_c * rhs)) / mu_c


def layer_voltage(thickness, speed):
    return quad(layer_field, 0.0, thickness, args=(speed,))[0]


x1 = 1e-6
x2 = x1 + 0.1 * v * 1.0
E_s, V1, V2 = layer_field(x1, v), layer_voltage(x1, v), layer_voltage(x2, 0.9 * v)
print(f"Sharp-edge estimate, space-charge layer {x1 * 1e6:.2f} um: field {E_s / 1e8:.4f} MV/cm, drop {V1:.3f} V")
print(f"After 1 s at 0.9 v: layer {x2 * 1e6:.2f} um, drop {V2:.3f} V")
print(f"Mean cation content of the 1 um layer, same estimate = {eps * (E_s - E0) / (F * x1) * 1e3:.2f} umol/L")
assert V2 > 2 * V1

# 7. Size of neglected effects for the same numbers.
kappa = np.sqrt(2 * F * sc.e * C0 / (eps * kT))
relax = sc.e**2 * kappa / (12 * np.pi * eps * kT) * 0.5 / (1 + np.sqrt(0.5))
drag = sc.e * kappa / (6 * np.pi * viscosity) / mu_a
print("Neglected effects")
print(f"Debye length = {1e9 / kappa:.2f} nm; eps2 here = {eps * kT / (sc.e * F * C0 * (D_a / v)**2):.1e}")
print(f"Ion-ion drag lowers mu_a by about {100 * (relax + drag):.1f} %")
density_step = 0.14 * C0                   # kg/m^3, rough 0.14 kg/mol
buoyant = sc.g * density_step * v / D * cell_gap**3 / (72 * np.sqrt(3) * viscosity)
print(f"Buoyant flow in the horizontal gap = {buoyant * 1e6:.3f} um/s")
slip = eps * 0.05 * E0 / viscosity         # rough wall potential of 50 mV
print(f"Electro-osmotic wall slip (50 mV wall) = {slip * 1e6:.2f} um/s, no net flow")
print(f"  its added dispersion D_add/D = {(slip * cell_gap / D)**2 / 210:.1e}")
print(f"Electroconvection at tips, rough scale = {eps * V1**2 / (viscosity * x1) * 1e3:.0f} mm/s")
print(f"Joule heating across the gap = {J * E0 * cell_gap**2 / (8 * 0.6):.1e} K")
print("ALL CHECKS PASSED")
```

Output:

```
Reduced units: anion drift speed in the bulk = 1
v=0.01*Es: d=0.84 eps2=0.001 r=0.0 start v=0.0100 end Es=100.00 v=1.00000
v=0.05*Es: d=0.84 eps2=0.001 r=0.0 start v=0.0500 end Es=20.00 v=1.00000
v=Es^2/900: d=0.84 eps2=0.001 r=0.0 start v=0.0011 end Es=30.00 v=1.00000
v=0.05*Es, fast cation: d=3.00 eps2=0.001 r=0.0 start v=0.0500 end Es=20.00 v=1.00000
v=0.05*Es, longer Debye: d=0.84 eps2=0.004 r=0.0 start v=0.0500 end Es=20.00 v=1.00000
v=0.625*Es, salt left: d=0.84 eps2=0.001 r=0.2 start v=0.6250 end Es=2.00 v=1.25000
Distance to half of Es: simulated 1.752, space-charge law 1.739
Decay length of depletion: simulated 0.9157, D/v 0.9130
Metal per swept volume / C0: simulated 1.8400, 1/t_a 1.8400
Front held at v=0.7: gap widens at 0.3007, expected 0.3000
  field at deposit: 146.7 at t=20, 200.7 at t=35
Front held at v=1.3: salt at x=0.3 grows at 0.2787, law 0.2787
  field at x=0.3: 0.126 at t=12, 0.057 at t=18
Static cathode, x=0.2, quarter Sand time: c=0.6889, diffusion law 0.6888
  field at deposit: 4.28 then, 87.3 at 1.3 Sand times
Example: dilute silver salt in a thin cell, rough round inputs
T=298 K, C0=0.010 mol/L, J=2.0 mA/cm2, gap=50 um
D_c=1.60e-05 cm2/s, D_a=1.90e-05 cm2/s, salt D=1.737e-05 cm2/s
mu_c=6.231e-04 cm2/Vs, mu_a=7.399e-04 cm2/Vs, t_a=0.5429
Bulk field E0 = 1.521 V/cm
Front speed v = 11.25 um/s = 40.5 mm/h
Diffusion length D/v = 154 um
Sand time = 10.8 s
Metal per swept volume = 0.0184 mol/L
Solid silver (rough) = 97 mol/L
Filled volume fraction = 1.90e-04
Compact-film speed = 2.14 nm/s
Speed if 10 % of the salt is left behind = 12.50 um/s
Sharp-edge estimate, space-charge layer 1.00 um: field 0.0096 MV/cm, drop 0.643 V
After 1 s at 0.9 v: layer 2.13 um, drop 1.991 V
Mean cation content of the 1 um layer, same estimate = 6.90 umol/L
Neglected effects
Debye length = 3.03 nm; eps2 here = 6.4e-10
Ion-ion drag lowers mu_a by about 6.5 %
Buoyant flow in the horizontal gap = 0.099 um/s
Electro-osmotic wall slip (50 mV wall) = 5.84 um/s, no net flow
  its added dispersion D_add/D = 1.3e-04
Electroconvection at tips, rough scale = 317 mm/s
Joule heating across the gap = 1.6e-06 K
ALL CHECKS PASSED
```
